# Estimating the Critical Thickness of LaAlO3 on SrTiO3 from Polar Charge

## The form of the answer

A thin film of LaAlO3 grown on the (001) face of SrTiO3 consists of charged atomic planes, alternately LaO and AlO2. The planes set up an electric field, and the electron energy therefore changes steadily across the film. When the total change reaches a threshold $\Delta$, electrons can lower the energy by moving from the film's surface to the interface. The thickness at which this first happens is the critical thickness $d_c$.

Hartree atomic units are used: the elementary charge is $e=1$, $4\pi\varepsilon_0=1$, lengths are in bohr and energies in hartree. Let $a$ be the in-plane cell length, so that one surface cell has area $a^2$, and let $\epsilon$ be the static dielectric constant of the film.

Symmetry and dimensions nearly settle the result. The structure repeats in the plane, so the laterally averaged field points along the normal. Each added cell is like the last, so the energy step grows in proportion to the thickness $d$. Electrostatics with a linear dielectric makes the step proportional to the charge per area, of order $1/a^2$, and inversely proportional to $\epsilon$. Hence the step is a number times $d/(\epsilon a^2)$, and setting it equal to $\Delta$ gives

$$
d_c=K\,\epsilon a^2\Delta .
$$

With $e$ restored, $a^2\Delta/e^2$ has the dimension of a length, because $e^2$ is an energy times a length in these units. Only the pure number $K$ is missing.

## Back of the envelope

Treat the film as a capacitor with half an electron per surface cell on each face. The surface charge density is $1/(2a^2)$. Gauss's law gives $4\pi$ times this density for the field between the faces, and the dielectric divides it by $\epsilon$:

$$
F=\frac{4\pi}{\epsilon}\,\frac{1}{2a^2}=\frac{2\pi}{\epsilon a^2}.
$$

If $c$ is the height of one film cell, the energy step per cell is

$$
V_1=Fc=\frac{2\pi c}{\epsilon a^2}.
$$

The threshold condition $nV_1=\Delta$ defines a continuous critical number of cells,

$$
n^*=\frac{\Delta}{V_1}=\frac{\epsilon a^2\Delta}{2\pi c},
\qquad d_c=n^*c=\frac{\epsilon a^2\Delta}{2\pi},
$$

so $K=1/(2\pi)$.

Take $\epsilon=24$ and $\Delta=3.3$ eV $=0.12127$ hartree, with rough cell sizes $a=7.4$ bohr and $c=7.1$ bohr. Then

$$
V_1=\frac{2\pi\times7.1}{24\times7.4^2}=0.0339\ \text{hartree}=0.92\ \text{eV},
$$

$$
n^*=\frac{0.12127}{0.03394}=3.57 .
$$

Three cells fall short and four suffice. The estimate is four cells. It rests on three claims that need justification: the half charge, the division by $\epsilon$, and the use of $\Delta$ as the condition for transfer.

## Why the charge is one half

Assign the formal ionic charges La$^{3+}$, Al$^{3+}$, Sr$^{2+}$, Ti$^{4+}$ and O$^{2-}$. The charges of the planes, per surface cell, are

$$
\text{LaO}:\ 3-2=+1,\qquad \text{AlO}_2:\ 3-4=-1,
$$

$$
\text{SrO}:\ 2-2=0,\qquad \text{TiO}_2:\ 4-4=0 .
$$

The substrate planes are neutral and the film planes are not. Consider a substrate ending in TiO2, followed by $n$ whole film cells, each with LaO below AlO2. LaO then lies at the interface and AlO2 at the surface. The interface is taken to be abrupt, and the film free of defects and adsorbates.

Let $z$ increase outwards from the interface. With equally spaced planes, the charges $+1$ and $-1$ in the first cell lie at $z=c/4$ and $z=3c/4$. The dipole of the cell is

$$
(+1)\frac{c}{4}+(-1)\frac{3c}{4}=-\frac{c}{2}.
$$

Division by the cell volume $a^2c$ gives a polarization of $-1/(2a^2)$. The minus sign means that it points towards the substrate. Its magnitude is

$$
P_0=\frac{1}{2a^2}.
$$

The planes carry whole charges. The half arises because the two opposite charges are separated by half a cell height. Using a full charge on each capacitor face would double $V_1$ and halve $n^*$ to about 1.8, giving two cells instead of four.

The bulk crystal alone does not fix this polarization completely. Choosing a cell with AlO2 below LaO reverses its sign, a change of $1/a^2$. More generally, moving a unit charge in every cell by one cell height changes the dipole by $c$ and the polarization by $c/(a^2c)=1/a^2$, while the infinite crystal looks the same. For a real film the ambiguity disappears: the order of the planes at the interface and surface selects the cell used above.

Gauss's law shows the same half directly. Below the first LaO plane the field is zero. Between LaO and the next AlO2 plane it is $4\pi/a^2$, outwards, and after the AlO2 plane it is zero again. The field is present over half of each cell, so its mean is

$$
F_0=\frac12\,\frac{4\pi}{a^2}=4\pi P_0 .
$$

Real planes contain point ions, not uniform sheets, but their lateral variations average out in the step across the slab. A direct sum over point ions for two cells, in a slab of large but finite width, gives 0.993 times the step of infinite sheets. The difference is 0.7% of the sheet value. The finite width accounts for this. The potential of a dipole layer is proportional to the solid angle it subtends. For a square of half-side $L$ seen from a height $h\ll L$ on its axis, the missing part of the half-space $2\pi$ is $\int h\,dA/\rho^3$ over the plane outside the square, with $\rho$ the in-plane distance from the axis. This equals $8h\int_0^{\pi/4}(\cos\phi/L)\,d\phi=4\sqrt2\,h/L$. The two observation points together lose the fraction $\sqrt2\,H/(\pi L)$ of the full $4\pi$, where $H$ is their separation. The sum uses $L\approx300\times7.4$ bohr and $H=2\times7.1+2\times10=34.2$ bohr, which gives 0.7%.

## Why the field is divided by the dielectric constant

The ions and electron clouds of the film shift in response to the field. Let $p$ be the induced dipole per volume, positive outwards. It opposes the original polarization, so the remaining field is

$$
F=4\pi(P_0-p).
$$

There are two contributions to the energy per volume. The field energy is $F^2/(8\pi)=2\pi(P_0-p)^2$. The restoring forces of a linear medium with susceptibility $\chi$ cost $p^2/(2\chi)$. Thus

$$
u(p)=2\pi(P_0-p)^2+\frac{p^2}{2\chi}.
$$

At the minimum the derivative vanishes:

$$
-4\pi(P_0-p)+\frac{p}{\chi}=0
\quad\Longrightarrow\quad p=\chi F .
$$

Inserting $p=\chi F$ in the expression for the field gives

$$
F=4\pi P_0-4\pi\chi F,
\qquad
F=\frac{4\pi P_0}{1+4\pi\chi}=\frac{4\pi P_0}{\epsilon},
$$

with $\epsilon=1+4\pi\chi$. Since $P_0=1/(2a^2)$, this is the capacitor field found above. The static constant is appropriate because the ions have time to relax.

The numbers show how much depends on this step. The polarization is $P_0=1/(2\times7.4^2)=0.00913\ e/\text{bohr}^2$, and the unscreened field is $4\pi P_0=0.1147$ hartree/($e$ bohr). Over one cell the unscreened energy step would be $0.1147\times7.1=0.815$ hartree, far above the threshold of 0.121 hartree. Without screening, a single cell would already be past the threshold. Screening reduces the field to $0.1147/24=0.00478$ hartree/($e$ bohr).

The dielectric constant of SrTiO3 does not enter. The film has no net charge, so Gauss's law makes the displacement field equal below and above it. If the vacuum above the film is free of field, the field in the substrate is zero before transfer, whatever its dielectric constant. A periodic slab cell without a dipole correction does not meet this condition. There the potential must return to its starting value over one period, and the step across the film is reduced by the fraction $(d/\epsilon)/(l_s/\epsilon_s+d/\epsilon+l_v)$, where $l_s$ and $\epsilon_s$ are the thickness and dielectric constant of the substrate and $l_v$ is the vacuum width. For four film cells, four substrate cells with $\epsilon_s=300$ and $l_v=20$ bohr, the reduction is 5.6%. A numerical solution of Poisson's equation with substrate, film and vacuum confirms both the zero field there and the step $nV_1$ across the film.

The screened field is about $2.5\times10^9$ V/m, or 0.25 V per angstrom. The estimate assumes that the film sustains it without breakdown or leakage. The response of a real film may also become nonlinear in so strong a field. Suppose that the induced polarization is some function $p(F)$. The condition $F=4\pi[P_0-p(F)]$ still contains no thickness, so a film with uniform properties still has a fixed step per cell. The derivation then survives up to the onset if $\epsilon$ is read as the ratio $4\pi P_0/F$ at the actual field. That ratio need not equal the weak-field dielectric constant.

## What the threshold means

The field points outwards, so the electrostatic potential falls outwards. An electron has charge $-1$, and its energy therefore rises outwards, by $Fd=nV_1$ across the film.

Let $E_v$ be the top of the substrate valence band at the interface and $E_g$ the substrate gap. The bottom of the substrate conduction band is at $E_v+E_g$. Let the top of the film valence band at the interface lie an amount $w$ below $E_v$. At the film surface it has risen to $E_v-w+nV_1$. It reaches the substrate conduction band when

$$
E_v-w+nV_1=E_v+E_g
\quad\Longrightarrow\quad
nV_1=E_g+w\equiv\Delta .
$$

The threshold is thus the substrate gap plus the valence-band offset, with the sign of $w$ as defined here. This assumes that the lowest empty states at the interface belong to the substrate, and that no surface state lies above the film's valence band.

An additional energy step $\delta$ at the surface or interface, independent of thickness, changes the condition to $nV_1+\delta=\Delta$. Then

$$
n^*=\frac{\Delta-\delta}{V_1}.
$$

An offset of 0.92 eV is enough to move the continuous threshold by one cell. Surface relaxation and adsorbates can therefore matter even when the field inside the film is described well.

## Transfer as an energy minimum

Band crossing shows when the first electron can move. Minimizing the energy shows how many follow. Let $s$ electrons per surface cell move from the surface to the interface. They leave charge $+s$ at $z=d$ and place charge $-s$ at $z=0$. Both are treated as thin sheets, and the kinetic energy of the carriers is left out for now.

By Gauss's law, the field of the ionic planes and carriers before screening is

$$
F_0(z)=\frac{4\pi}{a^2}\,[q(z)-s],
$$

where $q=1$ between an LaO plane and the AlO2 plane above it, and $q=0$ elsewhere in the film. Each value occupies half the thickness.

Screening changes this field to $F=F_0/\epsilon$, with $p=\chi F$. The energy per volume, including the restoring forces, becomes

$$
\frac{F^2}{8\pi}+\frac{p^2}{2\chi}
=\frac{F^2}{8\pi}+\frac{\chi F^2}{2}
=\frac{(1+4\pi\chi)F^2}{8\pi}
=\frac{F_0^2}{8\pi\epsilon}.
$$

Integrate over the thickness and multiply by the cell area $a^2$:

$$
\frac{a^2}{8\pi\epsilon}\left(\frac{4\pi}{a^2}\right)^2
\left[\frac d2(1-s)^2+\frac d2s^2\right]
=\frac{2\pi d}{\epsilon a^2}\left(\frac12-s+s^2\right).
$$

The prefactor equals $nV_1$, because $d=nc$. The term $1/2$ does not depend on $s$ and can be dropped. With a constant $\epsilon$, the rapid alternation of $q$ affects only this dropped constant, and the term linear in $s$ depends on the mean of $q$, which is $1/2$. A constant $\epsilon$ is not a realistic description between individual planes. If the response varies there, the linear term keeps this value provided that the gaps with $q=1$ and $q=0$ screen equally on average, as they do when the response is mirror-symmetric about each plane, and $1/\epsilon$ is read as the average of the local inverse.

Each transferred electron also costs $\Delta$ in the absence of a field. The energy per surface cell that depends on $s$ is

$$
U(s)=nV_1(s^2-s)+s\Delta .
$$

Its derivative is $U'(s)=nV_1(2s-1)+\Delta$. At $s=0$ this equals $\Delta-nV_1$. If $nV_1<\Delta$, the slope at zero is positive and, since $U$ curves upwards, no transfer takes place. If $nV_1>\Delta$, the minimum lies at

$$
s=\frac12\left(1-\frac{\Delta}{nV_1}\right)
=\frac12\left(1-\frac{n^*}{n}\right).
$$

The onset agrees with the band-crossing condition, and $s$ grows from zero without a jump if the thickness is treated as continuous. Half an electron per cell is the limit for a very thick film, not the amount transferred at the threshold.

The step that remains after transfer follows from the mean field:

$$
\frac{4\pi}{\epsilon a^2}\left(\frac12-s\right)d
=nV_1(1-2s)=\Delta .
$$

In this model the transferred charge holds the total step at the threshold value, so the field inside the film falls as $1/n$.

For four cells, $s=\frac12(1-3.573/4)=0.053$ electrons per surface cell. The amount, unlike the onset, depends on where the carrier sheets are placed. With a substrate dielectric constant of 300 and the holes on the top AlO2 plane, $s$ is 0.057 if the electrons sit on the TiO2 plane and 0.043 if they sit 15 cells deep in the substrate. Other thicknesses give:

| Cells | Step before transfer (hartree) | Step after (hartree) | $s$ |
|---:|---:|---:|---:|
| 3 | 0.102 | 0.102 | 0 |
| 4 | 0.136 | 0.121 | 0.053 |
| 5 | 0.170 | 0.121 | 0.143 |
| 8 | 0.272 | 0.121 | 0.277 |

The filling of bands alters the amounts but not the onset. In two-dimensional bands with a constant density of states, the added kinetic energy is $Bs^2/2$ with $B>0$. The condition for the minimum becomes

$$
nV_1(2s-1)+\Delta+Bs=0,
\qquad
s=\frac{nV_1-\Delta}{2nV_1+B}.
$$

The numerator still vanishes at $nV_1=\Delta$, while the larger denominator reduces $s$. The reduction is not small. For one spin-degenerate electron band and one hole band, $B=(\pi/a^2)(1/m_e+1/m_h)$. Illustrative masses of 0.7 and 1.5 give $B=0.12$ hartree and lower $s$ at four cells from 0.053 to 0.037. The remaining step is then $nV_1(1-2s)=\Delta+Bs$, above the threshold by $Bs$. A confinement energy that is present even for the first carrier acts differently: it belongs in $\Delta$ and shifts the onset.

## Comparing the estimate with its uncertainties

The derivation reproduces the capacitor formula, including its factor $1/(2\pi)$. The continuous critical thickness is

$$
d_c=3.573\times7.1\ \text{bohr}=25.4\ \text{bohr}=13.4\ \text{angstrom}.
$$

A film made of whole cells needs the smallest integer not below $n^*$, which is four.

This integer looks firmer than the estimate behind it. It remains four only while $3<n^*\le4$. With the other inputs fixed, that requires $\epsilon$ between 20.2 and 26.9, or $\Delta$ between 2.77 and 3.69 eV. Both windows run from about 16% below to 12% above the chosen value, because $n^*$ depends on the product $\epsilon\Delta$. Lowering $\Delta$ by 1 eV, to 2.3 eV, changes the answer to three cells. An electronic-structure calculation that underestimates the threshold by this amount would therefore predict too early an onset, if its other quantities matched those used here.

The limits of the formula have a direct meaning. A larger $\epsilon$ weakens the field and delays transfer, and a smaller $\Delta$ brings it forward. As $\Delta$ tends to zero, so does the critical thickness. An exchange of La and Sr across the interface that conserves the ions changes the dipole by an amount independent of thickness. It leaves the step per added cell unchanged and acts like the constant $\delta$ above. The formula ceases to apply when the film is too thin to have a uniform interior response, or when other charges compensate the polarization first.

The last possibility limits what a comparison with experiment can show. Conduction is observed to begin at roughly four cells, in agreement with the estimate. The field agrees less well: reported built-in fields in real films are about 0.08 V per angstrom or less, against 0.25 here, and with 0.08 V per angstrom the same $\Delta$ would be reached only at about 11 cells. But consider an oxygen vacancy at the surface that releases two electrons to the interface. Let $C$ be its formation energy with both electrons in the substrate conduction band and no field in the film. Each electron gains $nV_1$ by crossing the film, so isolated vacancies become favourable when

$$
C-2nV_1\le0,
\qquad
n\ge\frac{C}{2V_1}.
$$

This mechanism also has a critical thickness, set by the same step per cell but by a different energy cost. Agreement at about four cells is consistent with the ratio $\Delta/V_1$ used here, but it does not fix the field and the threshold separately, and if vacancies set the onset it gives at most a lower bound on $\Delta$: if the insulating three-cell film holds no transferred electrons, not even immobile ones, $\Delta$ cannot be less than $3V_1$ in this model. It does not by itself show that the carriers came from the film's valence band.

The numerical check compares these results with point-ion sums, a Poisson solution and direct energy minimization.

## Values computed for the example and the checks

```
in-plane cell length a = 7.4 bohr
out-of-plane cell length c = 7.1 bohr
film dielectric constant = 24 (no unit)
threshold Delta = 0.12127 hartree = 3.3 eV
plane charges LaO, AlO2 = +1, -1 e per cell
plane charges SrO, TiO2 = 0, 0 e per cell
formal polarization P0 = 0.009131 e/bohr^2
unscreened mean field = 0.11474 hartree/(e bohr)
screened mean field = 0.004781 hartree/(e bohr)
screened field from minimum = 0.004781 hartree/(e bohr)
unscreened energy step per cell = 0.8147 hartree
point-ion / planar step, two cells = 0.9932 (no unit)
screened energy step per cell = 0.03394 hartree = 0.924 eV
continuous critical thickness n* = 3.573 cells
critical length = 25.37 bohr = 13.42 angstrom
first whole conducting film = 4 cells
first film without screening = 1 cells
cells | step before transfer (hartree) | step after (hartree) | s (e per surface cell)
1 | 0.03394 | 0.03394 | 0.0000
2 | 0.06789 | 0.06789 | 0.0000
3 | 0.10183 | 0.10183 | 0.0000
4 | 0.13578 | 0.12127 | 0.0534
5 | 0.16972 | 0.12127 | 0.1427
6 | 0.20366 | 0.12127 | 0.2023
7 | 0.23761 | 0.12127 | 0.2448
8 | 0.27155 | 0.12127 | 0.2767
eps window for four cells = 20.15 to 26.87 (no unit)
Delta window for four cells = 2.77 to 3.69 eV
first film for Delta 2.3 eV = 3 cells
```
